\section*{Inverse-to-normal crossover of the equilibrium isotope effect in H2 oxidative addition}

\section{Two temperatures, two preferences}

In a model metal complex that adds H$_2$ or D$_2$ to form a cis-dihydride, the ratio of equilibrium constants $K_{\rm H}/K_{\rm D}$ is 0.90 at 300 K and 1.26 at 500 K. The force constants are the same at both temperatures and for both isotopes. Yet the cooler complex prefers deuterium and the warmer one prefers hydrogen. The reason lies in how a few stiff and soft vibrations enter the partition functions.

\section{Assumptions and theorem}

The reaction and the equilibrium isotope effect are
\begin{equation}
 {\rm L}_n{\rm M}+{\rm H}_2\rightleftharpoons {\rm L}_n{\rm M(H)}_2,\qquad
 \mathcal E=\frac{K_{\rm H}}{K_{\rm D}} .
\end{equation}
It is called inverse if $\mathcal E<1$ and normal if $\mathcal E>1$. Atomic units are used in the algebra ($\hbar=1$), with $\beta=1/(k_BT)$. The assumptions are:
\begin{enumerate}
\item Both isotopes move on one Born--Oppenheimer surface, so the electronic reaction energy cancels in $\mathcal E$.
\item Vibrations are harmonic; translation and overall rotation are classical.
\item H and D species have equal symmetry numbers, which cancel.
\end{enumerate}

Let $\omega_0$ be the frequency of the free molecule, $k$ its force constant and $\omega_i$ the frequencies of the complex. A further subscript H or D names the isotope. Let $F$ be the Cartesian Hessian of the complex and $F_{\rm HH}$ its $6\times6$ block for the two hydrides. Define
\begin{equation}
 \Delta Z=\tfrac12\Big[\sum_i(\omega_{i\rm H}-\omega_{i\rm D})-(\omega_{0\rm H}-\omega_{0\rm D})\Big].
\end{equation}

\paragraph{Theorem.}
(a) $\mathcal E\to1$ as $T\to\infty$. If $\operatorname{tr}F_{\rm HH}<2k$, the approach is from the normal side.

(b) If $\Delta Z>0$, then $\mathcal E\to0$ as $T\to0$. With both inequalities there is at least one crossover.

(c) Let the metal--ligand frame be fixed, and let $r_i=\omega_i/\omega_0>0$ for the six hydride modes. The effect is inverse when cold and normal when warm, with exactly one crossover, if and only if
\begin{equation}
 \sum_i r_i^2<1<\sum_i r_i. \label{crit}
\end{equation}
If $\sum r_i^2\ge1$ it is inverse at every finite temperature; if $\sum r_i\le1$ it is normal at every finite temperature.

The reversal is therefore a possibility with stated conditions, not a property of every oxidative addition.

\section{Removing the classical part}

The bare fragment L$_n$M contains neither isotope and cancels:
\begin{equation}
 \mathcal E=\frac{Q({\rm MH_2})}{Q({\rm MD_2})}\,\frac{Q({\rm D_2})}{Q({\rm H_2})}. \label{Q}
\end{equation}
With $u=\beta\omega$, the vibrational sum over levels is
\begin{equation}
 q(u)=\sum_{n\ge0}e^{-(n+1/2)u}=\frac{e^{-u/2}}{1-e^{-u}}=\frac{e^{-h(u)}}{u},\qquad
 h(u)=\ln\frac{\sinh(u/2)}{u/2}. \label{q}
\end{equation}
Here $1/u$ is the classical value and $e^{-h}$ the quantum correction.

\paragraph{Lemma 1.} For a nonlinear molecule with atomic masses $m_j$, total mass $M$ and inertia tensor $I$,
\begin{equation}
 \frac{M^{3/2}(\det I)^{1/2}}{\prod_i\omega_i}=c\prod_j m_j^{3/2}, \label{TR}
\end{equation}
where $c$ does not depend on the masses.

\emph{Proof.} Let $m$ be the diagonal mass matrix. Let the six columns of $S$ be the infinitesimal translations and rotations about a fixed origin. The energy is invariant under them and the gradient vanishes at the minimum, so $FS=0$. Put $G=S^{T}mS$. Moving the origin to the centre of mass adds translation columns to rotation columns, which leaves $\det G$ unchanged. There the cross terms vanish, and $\det G=M^3\det I$.

The matrix $W=m^{-1/2}Fm^{-1/2}$ has eigenvalues $\omega_i^2$ and the null space spanned by $m^{1/2}S$. Adding $m^{1/2}SS^Tm^{1/2}$ acts on that null space alone, with the eigenvalues of $G$. Hence
\begin{equation}
 \det G\prod_i\omega_i^2=\frac{\det(F+mSS^Tm)}{\det m}. \label{det}
\end{equation}
Complete $S$ to a mass-independent basis $U=(S,R)$ and put $H=R^TmS$. Then
\begin{equation}
 U^T(F+mSS^Tm)U=\begin{pmatrix}G^2&GH^T\\HG&HH^T+R^TFR\end{pmatrix}.
\end{equation}
Its Schur complement is $HH^T+R^TFR-HG\,G^{-2}GH^T=R^TFR$, so its determinant is $(\det G)^2\det(R^TFR)$. Dividing by $(\det U)^2$ and inserting the result in (\ref{det}) gives
\begin{equation}
 \prod_i\omega_i^2=\frac{\det(R^TFR)}{(\det U)^2}\,\frac{\det G}{\prod_jm_j^3}.
\end{equation}
The first fraction is free of masses. The square root is (\ref{TR}). $\square$

The left side of (\ref{TR}) is the mass dependence of the classical partition function: translation gives $M^{3/2}$, rotation $(\det I)^{1/2}$ and vibration $\prod1/\omega_i$. Replacing D by H in the complex thus multiplies it by $(m_{\rm H}/m_{\rm D})^{3}$, since two atoms contribute $3/2$ each. For the free diatomic, translation gives the power $3/2$, the linear rotor $1$, and $1/\omega_0\propto m^{1/2}$ gives $1/2$: again $3$. The classical factors cancel in (\ref{Q}), leaving
\begin{equation}
 \ln\mathcal E=h(u_{0\rm H})-h(u_{0\rm D})-\sum_i\big[h(u_{i\rm H})-h(u_{i\rm D})\big]. \label{main}
\end{equation}
With a fixed frame the complex has six modes, the eigenmodes of $F_{\rm HH}/m_{\rm H}$. Then $\prod1/\omega_i\propto m_{\rm H}^3$, and (\ref{main}) holds as well.

\section{The warm and cold limits}

\emph{Proof of (a).} From $\sinh y/y=1+y^2/6+y^4/120+\dots$ with $y=u/2$,
\begin{equation}
 h(u)=\frac{u^2}{24}-\frac{u^4}{2880}+\dots
\end{equation}
Every $h$ vanishes as $\beta\to0$, so $\mathcal E\to1$. For the leading deviation, $\sum_i\omega_i^2=\operatorname{tr}(m^{-1}F)$. Only the hydride masses change, so
\begin{equation}
 \sum_i(\omega_{i\rm H}^2-\omega_{i\rm D}^2)=\Big(\frac1{m_{\rm H}}-\frac1{m_{\rm D}}\Big)\operatorname{tr}F_{\rm HH}.
\end{equation}
The free molecule has reduced mass $m_{\rm H}/2$, hence $\omega_{0\rm H}^2=2k/m_{\rm H}$. Therefore
\begin{equation}
 \ln\mathcal E\simeq\frac{\beta^2}{24}\Big(\frac1{m_{\rm H}}-\frac1{m_{\rm D}}\Big)\big(2k-\operatorname{tr}F_{\rm HH}\big), \label{warm}
\end{equation}
which is positive under the stated condition. $\square$

\emph{Proof of (b).} Insert the middle form of $q$ from (\ref{q}) in (\ref{Q}) and group the factors:
\begin{equation}
 \mathcal E={\rm MMI}\times{\rm EXC}\times e^{-\beta\Delta Z}. \label{split}
\end{equation}
MMI collects masses and moments of inertia, and EXC the factors $1/(1-e^{-u})$. MMI is independent of temperature, because both isotopes have the same powers of $T$. As $T\to0$, EXC tends to 1, and the exponential drives $\mathcal E$ to zero if $\Delta Z>0$. Continuity between this limit and (\ref{warm}) gives a crossover. $\square$

The cold limit compares sums of frequencies, the warm limit sums of their squares. Several soft modes can exceed one stiff mode in the first sum and fall short of it in the second.

\section{Why a fixed frame gives one crossover}

With a fixed frame all frequencies scale alike: $\omega_{\rm D}=\rho\,\omega_{\rm H}$ with $\rho=\sqrt{m_{\rm H}/m_{\rm D}}<1$. Write $u=\beta\omega_{0\rm H}$ and $d(u)=h(u)-h(\rho u)$. Equation (\ref{main}) becomes
\begin{equation}
 \ln\mathcal E=d(u)\,[1-R(u)],\qquad R(u)=\sum_i\frac{d(r_iu)}{d(u)}. \label{R}
\end{equation}

\paragraph{Lemma 2.} The function $e(v)=v\,h'(v)=\frac v2\coth\frac v2-1$ is positive and increasing, and its logarithmic slope $\ell(v)=ve'(v)/e(v)$ decreases for $v>0$.

\emph{Proof.} With $y=v/2$, the derivative of $y\coth y$ is $(\frac12\sinh2y-y)/\sinh^2y>0$, and $e(0)=0$. Next,
\begin{equation}
 \ell=\frac{y\coth y-y^2/\sinh^2y}{y\coth y-1}
 =1+\frac{\sinh^2y-y^2}{y\sinh y\cosh y-\sinh^2y}.
\end{equation}
Using $\sinh^2y=(\cosh v-1)/2$ and $\sinh y\cosh y=\frac12\sinh v$, and multiplying numerator and denominator by 2, one finds $\ell=1+N/D$ with
\begin{align}
 N&=\cosh v-1-\frac{v^2}2=\sum_{k\ge2}\frac{v^{2k}}{(2k)!},\\
 D&=\frac v2\sinh v-\cosh v+1=\sum_{k\ge2}\frac{(k-1)v^{2k}}{(2k)!}.
\end{align}
The second series follows from $\frac v2\sinh v=\sum_{k\ge1}k\,v^{2k}/(2k)!$. Pairing the terms $(j,k)$ and $(k,j)$ gives
\begin{equation}
 v(N'D-ND')=-\sum_{2\le j<k}\frac{2(k-j)^2}{(2j)!(2k)!}\,v^{2j+2k}<0 ,
\end{equation}
so $N/D$ decreases. $\square$

\paragraph{Lemma 3.} $d$ is positive and increasing. For $0<r<1$, the ratio $d(ru)/d(u)$ increases with $u$ from $r^2$ to $r$.

\emph{Proof.} Substituting $v=us$ in $d(u)=\int_{\rho u}^{u}h'(v)\,dv$ gives
\begin{equation}
 d(u)=\int_\rho^1e(us)\frac{ds}s>0,\qquad
 b(u)\equiv u\,d'(u)=e(u)-e(\rho u)>0.
\end{equation}
Also $b(u)=\int_\rho^1\ell(us)\,e(us)\,ds/s$. The slope $\lambda=b/d$ is therefore an average of $\ell$ over the window, and $\ell(u)<\lambda(u)<\ell(\rho u)$. Consequently
\begin{equation}
 u\,b'=\ell(u)e(u)-\ell(\rho u)e(\rho u)<\lambda\,[e(u)-e(\rho u)]=\lambda b,
\end{equation}
and $u\lambda'=(u\,b'-\lambda b)/d<0$. The logarithmic slope of $d(ru)/d(u)$ is $\lambda(ru)-\lambda(u)$, which is positive. For small $u$, $d\simeq(1-\rho^2)u^2/24$, so the ratio starts at $r^2$. For large $u$, $h\simeq u/2-\ln u$ and $d\simeq(1-\rho)u/2+\ln\rho$, so it ends at $r$. $\square$

\emph{Proof of (c).} If (\ref{crit}) holds, the first inequality forces every $r_i<1$. By Lemma 3, $R$ rises from $\sum r_i^2<1$ (hot) to $\sum r_i>1$ (cold) and equals 1 once. Equation (\ref{R}) then gives the stated signs.

If $\sum r_i^2\ge1$ and every $r_i<1$, then $R>\sum r_i^2\ge1$. If instead some $r_j\ge1$, that mode alone gives $d(r_ju)\ge d(u)$ and the others add to it, so again $R>1$. If $\sum r_i\le1$, every $r_i<1$ and $R<\sum r_i\le1$. These cases exhaust the possibilities. $\square$

Under (\ref{crit}), $\mathcal E$ equals 1 at the crossover, exceeds 1 above it and returns to 1. It must therefore have a maximum on the warm side.

\section{A model dihydride}

The example is an octahedral complex ML$_4$H$_2$. The metal has mass 184 amu and each ligand is a point of 75 amu. The hydrides lie on the $+x$ and $+y$ axes, at 1.70 \AA; the ligands occupy the other four half-axes, at 2.40 \AA. Stretch springs have constants 13 (M--H) and 10 (M--L) eV/\AA$^2$. Each of the twelve right angles has a spring of 3.0 eV/rad$^2$. Free H$_2$ has $k=36$ eV/\AA$^2$ and bond length 0.74 \AA.

Diagonalizing the mass-weighted Hessian gives the hydride quanta in eV:
\begin{center}
\begin{tabular}{lcccccc}
H & 0.0664 & 0.0930 & 0.0935 & 0.1139 & 0.2328 & 0.2328\\
D & 0.0476 & 0.0659 & 0.0667 & 0.0807 & 0.1652 & 0.1652
\end{tabular}
\end{center}
The free molecules have 0.5465 eV (H$_2$) and 0.3866 eV (D$_2$).

\paragraph{Cold side.} The hydride quanta add up to 0.8324 eV for H and 0.5913 eV for D, so
\begin{equation}
 \Delta Z\approx\tfrac12[(0.8324-0.5913)-(0.5465-0.3866)]=0.0406\ {\rm eV}.
\end{equation}
All fifteen modes give 0.0408 eV; the frame modes and rounding account for the difference. It is positive, so the cold effect is inverse.

\paragraph{Warm side.} A hydride displaced along its bond feels 13 eV/\AA$^2$. Displaced by $\delta$ across it, in either of two directions, it changes two right angles by $\delta/r$. Hence
\begin{equation}
 \operatorname{tr}F_{\rm HH}=2\Big(13+\frac{4\times3.0}{1.70^2}\Big)=34.3\ {\rm eV/\AA^2}<2k=72\ {\rm eV/\AA^2}.
\end{equation}
The warm effect is normal. Equation (\ref{warm}) becomes $\ln\mathcal E\simeq4.38\times10^5\,{\rm K}^2/T^2$. At 5000 K this gives 1.018, against 1.017 from the full expression; at 2000 K it gives 1.12 against 1.09, so higher orders already matter there.

\paragraph{Between the limits.} The factors of (\ref{split}) are:
\begin{center}
\begin{tabular}{rcccc}
$T$ (K)&MMI&EXC&$e^{-\beta\Delta Z}$&$\mathcal E$\\
100&5.56&0.992&0.00875&0.048\\
300&5.56&0.784&0.206&0.898\\
500&5.56&0.583&0.388&1.256\\
1000&5.56&0.360&0.623&1.244\\
5000&5.56&0.201&0.910&1.017
\end{tabular}
\end{center}
MMI favours hydrogen at every temperature, mainly because free D$_2$ gains more than H$_2$ from translation and rotation. At 100 K the zero-point factor alone outweighs it. At 300 K the product of these two factors is 1.15, and the effect is inverse only because EXC is also below 1. As $T$ rises the zero-point factor tends to 1, while EXC falls towards $1/{\rm MMI}=0.18$, as (a) requires. The crossover, found by root search, is at 334 K (0.0288 eV). The maximum is 1.30, near 665 K.

With the frame fixed, $\sum r_i=1.52$ and $\sum r_i^2=0.48$, which satisfies (\ref{crit}), and the crossover moves by only 2 K, to 336 K.

\paragraph{The part played by the bends.} In the fixed frame each M--H stretch has $r=\sqrt{13/72}=0.425$. The two stretches give $\sum r=0.85$, less than 1. If the angle springs were weakened towards zero with the stretches held fixed, the inverse region would vanish. At the other extreme, with the angle springs held fixed, an always inverse effect would need $2k_{\rm MH}+8.3\ge72$, or $k_{\rm MH}\ge32$ eV/\AA$^2$, close to the H--H value itself.

\section{What the model leaves out}

\paragraph{Quantized rotation.} Summing the rotational levels of H$_2$ and D$_2$ with equilibrium nuclear spins multiplies $\mathcal E$ by 0.95 at 300 K. In the cold limit both molecules occupy $J=0$, with normalized spin weights $1/4$ and $6/9$. If the heavy complex still rotates classically, the correction tends to $(8/3)(m_{\rm H}/m_{\rm D})\approx1.33$. This finite factor cannot undo the exponential fall. At the hot end the rigid-rotor correction to $\ln\mathcal E$ is about $-14.6\ {\rm K}/T$, which falls more slowly than the $1/T^2$ of (\ref{warm}). Taken alone it would bring $\mathcal E$ below 1 again near $3\times10^4$ K, far above any temperature at which these molecules survive. That second crossing comes from holding the bond rigid. If the same harmonic bond may stretch while the molecule rotates, the correction changes sign between 1000 and 3000 K and is about $+7\ {\rm K}/T$ at $10^4$ K, and $\mathcal E$ stays above 1 up to at least $4\times10^4$ K. Anharmonicity and the curved bending paths of the hydrides can also give terms of order $1/T$, which are not estimated here. The approach from the normal side and the single crossover are thus proved only under assumption 2.

\paragraph{Anharmonic stretches.} Morse wells of depth 4.75 eV (H--H) and 3.0 eV (M--H), diagonalized on a grid, change the H-minus-D zero-point differences by $-0.00196$ eV in the free molecule and $-0.00112$ eV in the two M--H bonds together. The correction to $\ln\mathcal E$ is $\beta(-0.00196+0.00112)$, a factor of 0.97 at 300 K. With both corrections simply added, the crossover rises from 334 to 363 K. Anharmonic bends are not included.

\paragraph{Temperature of use.} The complex must also hold its hydrogen. For a fixed frame and a well depth $E_b$, the ratio of occupied to empty sites at pressure $p$ is
\begin{equation}
 \frac{n_{\rm occ}}{n_{\rm empty}}=\frac{p\beta\,e^{\beta E_b}\prod_{i=1}^{6}q(u_i)}{Q({\rm H_2})/V}.
\end{equation}
With $E_b=1.0$ eV and 760 Torr, half of the complexes have lost H$_2$ at about 710 K, just above the maximum. This temperature moves by about 75 K for each 0.1 eV in $E_b$, so a complex bound by 0.9 eV would reach it before the maximum. Decomposition of the ligands, which is not modelled, may set a lower limit still. The approach to unity is then a limit of the equations rather than a range in which this complex could be used.

\paragraph{Relation to real complexes.} The parameters are rough values in the regime of a tungsten phosphine dihydride; the ligand mass is close to that of trimethylphosphine. The octahedral shape and point ligands are simplifications, since such complexes can have more than six ligands, with internal modes. Of the assumptions examined, harmonic stretches and classical H$_2$ rotation together move the crossover by about 30 K. The rough force constants matter more. Angle springs of 2.5 and 3.5 eV/rad$^2$ put the crossover at 291 and 375 K, and M--H constants of 11 and 15 eV/\AA$^2$ put it at 271 and 405 K, so even the sign at 300 K depends on this choice. Solvent and ligand flexibility are not estimated. The sign pattern is therefore better supported than the crossover temperature, which should not be carried over to a particular compound without its own frequencies.
